# Why the kT/C noise of a logarithmic pixel ignores the light: test program

```python
"""
Result under test: a photodiode node of capacitance C, loaded by a MOSFET in
weak inversion with fixed gate, drain and bulk, has voltage variance kT/C at
every photocurrent I.
Symbols: UT = kT/q thermal voltage; V node voltage; N surplus node electrons;
NT = C*UT/q; tau = C*UT/I; I_spec specific current of the load; V_P its
pinch-off voltage; n its gate slope factor. Spectral densities are one-sided.
The main check builds the generator matrix of single-electron hops and solves
it numerically; the formulas are not used in that solution.
"""
import numpy as np
from scipy.constants import k, e as q
from scipy.integrate import quad
from scipy.special import lambertw

# Rough typical silicon CMOS values
T = 300.0
C = 10e-15
n = 1.3
VDD, VT0 = 3.3, 0.6
mobility = 400e-4           # m^2/(V s)
Cox = 5e-3                  # F/m^2
width = length = 1e-6       # m
currents = [1e-14, 1e-12, 1e-9]
UT = k * T / q
NT = C * UT / q
I_spec = 2 * n * mobility * Cox * width / length * UT**2
V_P = (VDD - VT0) / n
kTC = k * T / C


def load_current(V, pinch=V_P, slope=1.0):
    return I_spec * np.exp((pinch - V) / (slope * UT))


def operating_voltage(I, pinch=V_P, slope=1.0):
    return pinch + slope * UT * np.log(I_spec / I)


def generator(up, down, hop=1):
    """Columns are start states; up moves +1, down moves -hop."""
    size = len(up)
    G = np.zeros((size, size))
    j = np.arange(size - 1)
    G[j + 1, j] += up[:-1]
    j = np.arange(hop, size)
    G[j - hop, j] += down[hop:]
    G[np.diag_indices(size)] -= G.sum(axis=0)
    return G


def stationary(G):
    A = G / np.abs(G).max()
    mid = len(A) // 2
    A[mid] = 1.0
    b = np.zeros(len(A))
    b[mid] = 1.0
    return np.linalg.solve(A, b)


def mean_var(p, x):
    m = p @ x
    return m, p @ (x - m)**2


V_ref = operating_voltage(1e-12)


def pixel_chain(I, pinch=V_P, slope=1.0):
    centre = round((V_ref - operating_voltage(I, pinch, slope)) * C / q)
    N = centre + np.arange(-340, 341)
    V = V_ref - q * N / C
    G = generator(np.full(len(N), I / q), load_current(V, pinch, slope) / q)
    return V, G, stationary(G)


print(f"temperature {T:.0f} K, capacitance {C*1e15:.0f} fF")
print(f"slope factor n {n:.1f}, supply {VDD:.1f} V, threshold {VT0:.1f} V")
print(f"load {width*1e6:.0f} um x {length*1e6:.0f} um, "
      f"mobility {mobility*1e4:.0f} cm2/Vs, oxide {Cox*1e3:.0f} fF/um2")
print(f"thermal voltage UT {UT*1e3:.3f} mV")
print(f"specific current {I_spec*1e9:.1f} nA, pinch-off voltage {V_P:.3f} V")
print(f"kT/C {kTC*1e6:.4f} mV^2, rms {np.sqrt(kTC)*1e3:.4f} mV")
print(f"NT {NT:.1f} electrons, rms charge {np.sqrt(NT):.2f} electrons")
print(f"response {UT*np.log(10)*1e3:.2f} mV per decade")

# Total noise, spectrum and logarithmic response at each light level
means = []
for I in currents:
    V, G, p = pixel_chain(I)
    mean, var = mean_var(p, V)
    means.append(mean)
    assert abs(var / kTC - 1) < 1e-6
    tau = C * UT / I
    density0 = 4 * q * UT**2 / I
    v = V - mean
    for x in (0.1, 1.0, 3.0):
        resolvent = 1j * x / tau * np.eye(len(V)) - G
        S = 4 * np.real(v @ np.linalg.solve(resolvent, v * p))
        assert abs(S * (1 + x**2) / density0 - 1) < 5e-3
    # circuit calculation with a numerically differentiated load law
    V0, h = operating_voltage(I), 1e-5
    g = (load_current(V0 - h) - load_current(V0 + h)) / (2 * h)
    assert abs(g * UT / I - 1) < 1e-6
    # angular frequency = (g/C)*y, so df = g/(2 pi C) dy
    scale = 4 * q * I / g**2 * g / (2 * np.pi * C)
    total = scale * quad(lambda y: 1 / (1 + y * y), 0, np.inf)[0]
    assert abs(total / kTC - 1) < 1e-6
    fc = g / (2 * np.pi * C)
    in_band = scale * quad(lambda u: 1 / (1 + np.exp(2 * u)) * np.exp(u),
                           -40, np.log(100 / fc))[0]
    contrast = np.sqrt(var) / UT
    assert abs(contrast * np.sqrt(I * tau / q) - 1) < 1e-6
    print(f"I = {I*1e12:g} pA: node {mean:.4f} V, tau {tau*1e3:.4g} ms")
    print(f"  current density {np.sqrt(4*q*I)*1e15:.4g} fA/rtHz, "
          f"voltage density {np.sqrt(density0)*1e6:.4g} uV/rtHz")
    print(f"  corner {fc:.4g} Hz, noise bandwidth {g/(4*C):.4g} Hz")
    print(f"  hopping-model rms {np.sqrt(var)*1e3:.4f} mV, "
          f"in 0-100 Hz {np.sqrt(in_band)*1e3:.4f} mV")
assert abs(means[1] - means[2] - UT * np.log(1e3)) < 1e-6
assert abs(means[0] - means[1] - UT * np.log(1e2)) < 1e-6
print(f"contrast noise without dark current {100*contrast:.3f} percent at every light level")

# Photocharge delivered in grains q/m, load still passing whole electrons
small_NT = 200.0
for m in (1, 2, 8):
    half = int(8 * m * np.sqrt(small_NT))
    grains = np.arange(-half, half + 1)
    G = generator(np.full(len(grains), float(m)),
                  np.exp(grains / (m * small_NT)), hop=m)
    ratio = mean_var(stationary(G), grains / m)[1] / small_NT
    assert abs(ratio - (1 + 1 / m) / 2) < 0.01
    print(f"photocharge grain q/{m}: variance {ratio:.4f} kT/C")

# Resistor load: thermal hops both ways plus photoelectron arrivals
for r in (0.2, 1.0):        # r = I*R/UT
    N = round(r * NT) + np.arange(-420, 421)
    G = generator(1 - N / (2 * NT) + r, 1 + N / (2 * NT))
    ratio = mean_var(stationary(G), N)[1] / NT
    assert abs(ratio - (1 + r / 2)) < 1e-4
    print(f"resistor load, I*R = {r:.1f} UT: variance {ratio:.4f} kT/C")

# Bulk tied to the source: the exponent is weakened by n. The load is taken as
# saturated; at 0.01 pA with this supply it is not, and the variance is lower.
V, G, p = pixel_chain(1e-12, pinch=VDD - VT0, slope=n)
ratio = mean_var(p, V)[1] / kTC
assert abs(ratio - n) < 1e-5
print(f"bulk tied to source, saturated load: variance {ratio:.4f} kT/C")


# Departure from weak inversion: charge-sheet channel, charge s at the source.
# Charge storage in the channel is neglected against C. For the load and node
# above, that storage would noticeably lower the variance at the largest s.
def channel_charge(u):
    return 0.5 * np.real(lambertw(2 * np.exp(u)))


def channel_integral(u, power):
    return quad(lambda t: channel_charge(u - t)**power, 0, 60,
                epsabs=1e-13, epsrel=1e-10, limit=300,
                points=[1, 3, 8, 20])[0]


def inversion_factor(s):
    return (1 + s) / 2 + (0.5 + 2 * s / 3) / (1 + s)


s_bright = (np.sqrt(1 + 4 * currents[-1] / I_spec) - 1) / 2
for s in (s_bright, 0.1, 2.0):
    u, h = 2 * s + np.log(s), 1e-3
    i = channel_integral(u, 1)
    g = (channel_integral(u + h, 1) - channel_integral(u - h, 1)) / (2 * h)
    thermal = channel_integral(u, 2) / i     # channel noise conductance
    assert abs(i / (s * s + s) - 1) < 1e-5
    assert abs((i / 2 + thermal) / g / inversion_factor(s) - 1) < 1e-4
    if s == s_bright:
        # thermal channel noise equals shot noise in weak inversion
        assert abs(thermal / (i / 2) - 1) < 2 * s
        assert abs(inversion_factor(s) - 1 - 2 * s / 3) < s * s
        print(f"channel thermal / shot density at 1000 pA: "
              f"{thermal/(i/2):.5f}")
    print(f"no channel storage, source charge s = {s:.5f}: variance {inversion_factor(s):.5f} "
          "kT/C")

# Neglected effect: the whole capacitance taken as an abrupt junction
V_built = 0.7
root0 = np.sqrt(V_built + V_ref)
print(f"junction built-in voltage {V_built:.1f} V")
for I in (currents[0], currents[-1]):
    V0 = operating_voltage(I)
    centre = round(2 * C * root0 * (root0 - np.sqrt(V_built + V0)) / q)
    N = centre + np.arange(-340, 341)
    V = (root0 - q * N / (2 * C * root0))**2 - V_built
    G = generator(np.full(len(N), I / q), load_current(V) / q)
    var = mean_var(stationary(G), V)[1]
    C_local = C * root0 / np.sqrt(V_built + V0)
    assert abs(var * C_local / (k * T) - 1) < 0.01
    print(f"junction C at {I*1e12:g} pA: {C_local*1e15:.3f} fF, "
          f"rms {np.sqrt(var)*1e3:.4f} mV")

# Neglected effect: flicker noise of the load, seen over 100 s
K_flicker, f_low = 1e-24, 0.01
print(f"flicker coefficient {K_flicker:.0e} J, lower limit {f_low} Hz")
for I in (currents[0], currents[-1]):
    fc = I / (2 * np.pi * UT * C)
    log_span = np.log(fc / f_low)
    integral = quad(lambda u: 1 / (1 + np.exp(2 * u)), -log_span, 30,
                    points=[0], limit=200)[0]
    assert abs(integral / (0.5 * np.log(1 + (fc / f_low)**2)) - 1) < 1e-6
    flicker = K_flicker / (Cox * width * length) / n**2 * integral
    print(f"flicker variance at {I*1e12:g} pA: "
          f"{100*flicker/kTC:.3f} percent of kT/C")

# Other neglected effects
I_dark = 1e-15
V_DS = VDD - operating_voltage(currents[0])
print(f"dark current {I_dark*1e15:.0f} fA: contrast signal at 0.01 pA "
      f"times {currents[0]/(currents[0]+I_dark):.3f}")
print(f"smallest drain-source voltage {V_DS:.3f} V, "
      f"reverse/forward current {np.exp(-V_DS/UT):.1e}")
T_warm = 330.0
print(f"rms at {T_warm:.0f} K: {np.sqrt(k*T_warm/C)*1e3:.4f} mV")
print("finished without a failed check")
```

It prints:

```
temperature 300 K, capacitance 10 fF
slope factor n 1.3, supply 3.3 V, threshold 0.6 V
load 1 um x 1 um, mobility 400 cm2/Vs, oxide 5 fF/um2
thermal voltage UT 25.852 mV
specific current 347.5 nA, pinch-off voltage 2.077 V
kT/C 0.4142 mV^2, rms 0.6436 mV
NT 1613.6 electrons, rms charge 40.17 electrons
response 59.53 mV per decade
I = 0.01 pA: node 2.5258 V, tau 25.85 ms
  current density 0.08005 fA/rtHz, voltage density 207 uV/rtHz
  corner 6.156 Hz, noise bandwidth 9.67 Hz
  hopping-model rms 0.6436 mV, in 0-100 Hz 0.6309 mV
I = 1 pA: node 2.4068 V, tau 0.2585 ms
  current density 0.8005 fA/rtHz, voltage density 20.7 uV/rtHz
  corner 615.6 Hz, noise bandwidth 967 Hz
  hopping-model rms 0.6436 mV, in 0-100 Hz 0.2061 mV
I = 1000 pA: node 2.2282 V, tau 0.0002585 ms
  current density 25.32 fA/rtHz, voltage density 0.6545 uV/rtHz
  corner 6.156e+05 Hz, noise bandwidth 9.67e+05 Hz
  hopping-model rms 0.6436 mV, in 0-100 Hz 0.0065 mV
contrast noise without dark current 2.489 percent at every light level
photocharge grain q/1: variance 1.0000 kT/C
photocharge grain q/2: variance 0.7502 kT/C
photocharge grain q/8: variance 0.5627 kT/C
resistor load, I*R = 0.2 UT: variance 1.1000 kT/C
resistor load, I*R = 1.0 UT: variance 1.5000 kT/C
bulk tied to source, saturated load: variance 1.3000 kT/C
channel thermal / shot density at 1000 pA: 0.99809
no channel storage, source charge s = 0.00287: variance 1.00191 kT/C
no channel storage, source charge s = 0.10000: variance 1.06515 kT/C
no channel storage, source charge s = 2.00000: variance 2.11111 kT/C
junction built-in voltage 0.7 V
junction C at 0.01 pA: 9.814 fF, rms 0.6497 mV
junction C at 1000 pA: 10.300 fF, rms 0.6341 mV
flicker coefficient 1e-24 J, lower limit 0.01 Hz
flicker variance at 0.01 pA: 0.184 percent of kT/C
flicker variance at 1000 pA: 0.512 percent of kT/C
dark current 1 fA: contrast signal at 0.01 pA times 0.909
smallest drain-source voltage 0.774 V, reverse/forward current 9.9e-14
rms at 330 K: 0.6750 mV
finished without a failed check
```
